# Transmission through an Inverted Parabola and the Kemble Value One Half: verification in Python

```python
"""
Result under test: for V(x) = V0 - m w^2 x^2 / 2 the transmission is
    T = 1 / (1 + exp(-2 pi eps)),   eps = (E - V0) / (hbar w),
which equals the Kemble form 1 / (1 + exp(2K)) with K = -pi eps, and is 1/2
at the barrier top.  Scaled coordinate q = x sqrt(m w / hbar):
    psi'' + (q^2 + 2 eps) psi = 0.
t, r: amplitudes relative to far waves |q|^(-1/2 +- i eps) exp(+- i q^2/2).
A sech^2 barrier shows that 1/2 at the top is not exact for every barrier.
Internal units: Hartree atomic units.  Printed units: eV and nm.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def scatter(k_squared, far_value, far_slope, distance):
    """Integrate psi'' = -k^2 psi from the transmitted wave back to the left.

    far_value, far_slope: outgoing wave and its outward derivative at distance.
    Returns the amplitudes t and r for incidence from the left.
    """
    def rhs(q, y):
        return [y[1], -k_squared(q) * y[0]]

    sol = solve_ivp(rhs, (distance, -distance),
                    np.array([far_value, far_slope], dtype=complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    matrix = np.array([[np.conj(far_value), far_value],
                       [-np.conj(far_slope), -far_slope]])
    incident, reflected = np.linalg.solve(matrix, sol.y[:, -1])
    return 1 / incident, reflected / incident


def parabola_far_wave(eps, d):
    """Outgoing wave, phase d^2/2 + eps ln d at infinity, with the next
    phase-integral correction so that a finite distance is accurate."""
    k = np.sqrt(d * d + 2 * eps)
    w = k + 3 / (8 * d**3)
    dw = d / k - 9 / (8 * d**4)
    phase = (d * k / 2 + eps * np.log((d + k) / 2) - eps / 2
             - 3 / (16 * d * d))
    value = np.exp(1j * phase) / np.sqrt(w)
    return value, (1j * w - dw / (2 * w)) * value


def parabola_numeric(eps, distance=20.0):
    value, slope = parabola_far_wave(eps, distance)
    return scatter(lambda q: q * q + 2 * eps, value, slope, distance)


def sech_numeric(strength, energy_ratio):
    """Barrier V0 sech^2(x/a); strength = a sqrt(2 m V0)/hbar, ratio = E/V0."""
    distance = 13.0
    k = strength * np.sqrt(energy_ratio)
    value = np.exp(1j * k * distance)
    return scatter(
        lambda y: strength**2 * (energy_ratio - 1 / np.cosh(y)**2),
        value, 1j * k * value, distance)


def formula_T(eps):
    return 1 / (1 + np.exp(-2 * np.pi * eps))


def formula_amplitudes(eps):
    common = gamma(0.5 - 1j * eps) * 2**(1j * eps) / np.sqrt(2 * np.pi)
    return (common * np.exp(np.pi * eps / 2),
            -1j * common * np.exp(-np.pi * eps / 2))


# --- complex amplitudes and probabilities against direct integration --------
worst_amplitude = 0.0
numeric_T = {}
for eps in (-0.8, -0.3, 0.0, 0.3, 0.8):
    t_num, r_num = parabola_numeric(eps)
    t_for, r_for = formula_amplitudes(eps)
    worst_amplitude = max(worst_amplitude, abs(t_num - t_for),
                          abs(r_num - r_for))
    numeric_T[eps] = abs(t_num)**2
    assert abs(abs(t_num)**2 + abs(r_num)**2 - 1) < 1e-6
    assert abs(numeric_T[eps] / formula_T(eps) - 1) < 5e-5
    if eps == 0.0:
        t_top, r_top = t_num, r_num
assert worst_amplitude < 5e-5
assert abs(r_top / t_top + 1j) < 5e-5
worst_duality = max(abs(numeric_T[e] + numeric_T[-e] - 1) for e in (0.3, 0.8))
assert worst_duality < 2e-5

# --- contour-integral solution: wave equation and both asymptotic forms -----
mp.mp.dps = 25
ray = mp.exp(1j * mp.pi / 4)


def contour_solution(q, eps):
    def integrand(y):
        s = ray * y
        return ray * s**(-mp.mpf(1) / 2 - 1j * eps) * mp.exp(
            1j * s * s / 4 + 1j * s * q)
    return mp.exp(1j * q * q / 2) * mp.quad(
        integrand, [0, 1, 3, 6, 9, 12, 16, 20, 30])


worst_residual = 0.0
worst_asymptotic = 0.0
for eps_value in (0.3, -0.4):
    eps_mp = mp.mpf(eps_value)
    step = mp.mpf("0.001")
    for q in (mp.mpf("-1.5"), mp.mpf("0.8")):
        low, mid, high = (contour_solution(q + j * step, eps_mp)
                          for j in (-1, 0, 1))
        residual = (high - 2 * mid + low) / step**2 + (q*q + 2*eps_mp) * mid
        worst_residual = max(worst_residual, float(abs(residual / mid)))
    g = gamma(0.5 - 1j * eps_value)
    transmitted = g * np.exp(1j * np.pi / 4 + np.pi * eps_value / 2)
    reflected = g * np.exp(-1j * np.pi / 4 - np.pi * eps_value / 2)
    incident = (np.sqrt(2 * np.pi) * 2**(-1j * eps_value)
                * np.exp(1j * np.pi / 4))
    wave = parabola_far_wave(eps_value, 5.0)[0]
    right = complex(contour_solution(mp.mpf(5), eps_mp))
    left = complex(contour_solution(mp.mpf(-5), eps_mp))
    scale = abs(incident * wave)
    worst_asymptotic = max(
        worst_asymptotic, abs(right - transmitted * wave) / scale,
        abs(left - incident * np.conj(wave) - reflected * wave) / scale)
assert worst_residual < 2e-5      # second difference with step 0.001
assert worst_asymptotic < 3e-3    # far wave used at the finite distance 5

# --- worked example: parameters --------------------------------------------
mass = 0.2
height_ev = 0.5
half_width_nm = 3.0
height = height_ev / HARTREE_EV
half_width = half_width_nm / BOHR_NM
omega = np.sqrt(2 * height / mass) / half_width
omega_ev = omega * HARTREE_EV


# --- Kemble action: real integral and closed contour ------------------------
def closed_contour_action(eps, radius=3.0, points=400):
    """Half the loop integral of sqrt(-2 eps - q^2) around both turning points."""
    q = radius * np.exp(2j * np.pi * np.arange(points) / points)
    kappa = 1j * q * np.sqrt(1 + 2 * eps / q**2)
    return 0.5 * np.sum(kappa * 1j * q) * 2 * np.pi / points


for offset_ev in (-0.2, -0.1, -0.05):
    deficit = -offset_ev / HARTREE_EV
    turning = np.sqrt(2 * deficit / mass) / omega
    action = quad(lambda x: np.sqrt(max(
        0.0, 2 * mass * (deficit - 0.5 * mass * omega**2 * x * x))),
        -turning, turning)[0]
    assert abs(action - np.pi * deficit / omega) < 1e-6
    assert abs(closed_contour_action(-deficit / omega) - action) < 1e-6
for eps in (0.25, 0.9):
    assert abs(closed_contour_action(eps) + np.pi * eps) < 1e-9

# --- width of the rise from T = 0.1 to T = 0.9 ------------------------------
eps_ninety = np.log(9) / (2 * np.pi)
assert abs(abs(parabola_numeric(eps_ninety)[0])**2 - 0.9) < 5e-5
assert abs(abs(parabola_numeric(-eps_ninety)[0])**2 - 0.1) < 5e-5
rise_ev = 2 * eps_ninety * omega_ev

print("PARABOLIC BARRIER, MODEL PARAMETERS")
print(f"effective mass (electron masses)      {mass:.2f}")
print(f"barrier height V0 (eV)                {height_ev:.2f}")
print(f"half width at zero energy (nm)        {half_width_nm:.2f}")
print(f"hbar*omega (eV)                       {omega_ev:.4f}")
print(f"hbar*omega (hartree)                  {omega:.6f}")
print(f"rise of T from 0.1 to 0.9 (eV)        {rise_ev:.4f}")
print("E-V0 (eV)  eps      K        exp(-2K)   T formula  T numeric")
for offset_ev in (-0.2, -0.1, -0.05, 0.0, 0.05, 0.1, 0.2):
    eps = offset_ev / omega_ev
    action = closed_contour_action(eps).real + 0.0
    T_num = abs(parabola_numeric(eps)[0])**2
    T_kemble = 1 / (1 + np.exp(2 * action))
    assert abs(T_kemble / T_num - 1) < 5e-5
    print(f"{offset_ev:+.2f}     {eps:+.4f}  {action:+.4f}  "
          f"{np.exp(-2 * action):9.5f}  {formula_T(eps):.6f}   {T_num:.6f}")

print("AT THE TOP, DIRECT INTEGRATION (dimensionless)")
print(f"|t|^2                                 {abs(t_top)**2:.5f}")
print(f"|r|^2                                 {abs(r_top)**2:.5f}")
print(f"phase of r/t (degrees)                "
      f"{np.degrees(np.angle(r_top / t_top)):.2f}")

# --- sech^2 barrier with the same height and the same top curvature ---------
strength = half_width * np.sqrt(2 * mass * height)
h = 1e-3
curvature = height * (2 / np.cosh(h)**2 - 2) / (h * half_width)**2
assert abs(curvature / (-mass * omega**2) - 1) < 1e-5

print("SECH^2 BARRIER, SAME HEIGHT AND TOP CURVATURE, a = 3 nm")
print(f"a*sqrt(2 m V0)/hbar (dimensionless)   {strength:.4f}")
print("E-V0 (eV)  K        T Kemble   T numeric  T parabola")
for offset_ev in (-0.2, -0.1, 0.0):
    ratio = 1 + offset_ev / height_ev
    edge = np.arccosh(1 / np.sqrt(ratio))
    action = strength * quad(lambda y: np.sqrt(max(
        0.0, 1 / np.cosh(y)**2 - ratio)), -edge, edge)[0]
    t_s, r_s = sech_numeric(strength, ratio)
    assert abs(abs(t_s)**2 + abs(r_s)**2 - 1) < 1e-6
    print(f"{offset_ev:+.2f}      {action:.4f}   "
          f"{1 / (1 + np.exp(2 * action)):.6f}   {abs(t_s)**2:.6f}   "
          f"{formula_T(offset_ev / omega_ev):.6f}")

print("SECH^2 BARRIER AT ITS TOP, KEMBLE VALUE 1/2")
print("a (nm)   T numeric   T - 1/2")
excess = []
for factor in (1, 2, 4):
    T_s = abs(sech_numeric(strength * factor, 1.0)[0])**2
    excess.append(T_s - 0.5)
    print(f"{half_width_nm * factor:5.1f}    {T_s:.6f}    {T_s - 0.5:.6f}")
assert excess[0] > 0.01
assert all(1.9 < excess[i] / excess[i + 1] < 2.1 for i in (0, 1))

print("LARGEST DEVIATIONS IN THE TESTS (dimensionless)")
print(f"complex t and r, formula vs solution  {worst_amplitude:.1e}")
print(f"T(eps) + T(-eps) - 1                  {worst_duality:.1e}")
print(f"wave equation, contour integral       {worst_residual:.1e}")
print(f"asymptotic forms at |q| = 5           {worst_asymptotic:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
PARABOLIC BARRIER, MODEL PARAMETERS
effective mass (electron masses)      0.20
barrier height V0 (eV)                0.50
half width at zero energy (nm)        3.00
hbar*omega (eV)                       0.2058
hbar*omega (hartree)                  0.007561
rise of T from 0.1 to 0.9 (eV)        0.1439
E-V0 (eV)  eps      K        exp(-2K)   T formula  T numeric
-0.20     -0.9721  +3.0538    0.00223  0.002221   0.002221
-0.10     -0.4860  +1.5269    0.04718  0.045054   0.045054
-0.05     -0.2430  +0.7634    0.21721  0.178448   0.178448
+0.00     +0.0000  +0.0000    1.00000  0.500000   0.500000
+0.05     +0.2430  -0.7634    4.60387  0.821552   0.821552
+0.10     +0.4860  -1.5269   21.19560  0.954946   0.954946
+0.20     +0.9721  -3.0538  449.25328  0.997779   0.997779
AT THE TOP, DIRECT INTEGRATION (dimensionless)
|t|^2                                 0.50000
|r|^2                                 0.50000
phase of r/t (degrees)                -90.00
SECH^2 BARRIER, SAME HEIGHT AND TOP CURVATURE, a = 3 nm
a*sqrt(2 m V0)/hbar (dimensionless)   4.8603
E-V0 (eV)  K        T Kemble   T numeric  T parabola
-0.20      3.4417   0.001024   0.001203   0.002221
-0.10      1.6120   0.038273   0.044704   0.045054
+0.00      0.0000   0.500000   0.540418   0.500000
SECH^2 BARRIER AT ITS TOP, KEMBLE VALUE 1/2
a (nm)   T numeric   T - 1/2
  3.0    0.540418    0.040418
  6.0    0.520202    0.020202
 12.0    0.510100    0.010100
LARGEST DEVIATIONS IN THE TESTS (dimensionless)
complex t and r, formula vs solution  5.9e-06
T(eps) + T(-eps) - 1                  4.3e-09
wave equation, contour integral       1.4e-06
asymptotic forms at |q| = 5           6.4e-04
ALL CHECKS PASSED
```
